# Hart's Effective Diffusivity for Parallel Grain and Boundary Transport

Consider a polycrystal made of flat grains of width \(d\), separated by boundary slabs of width \(\delta\), with diffusion along the slabs. Let \(D_b\) be the diffusivity in the grains and \(D_g\) that in the boundaries. Once the atoms have had time to wander across many grains, the laterally averaged concentration obeys an ordinary diffusion equation with

\[
D_{\rm eff}=(1-f)D_b+fD_g,\qquad f=\frac{s\delta}{d+s\delta}. \tag{1}
\]

Here \(s\) is the ratio of boundary to grain concentration at local equilibrium. Without segregation, \(s=1\), the weight \(f\) is the boundary volume fraction \(g=\delta/(d+\delta)\), and (1) is Hart's formula,

\[
D_{\rm H}=(1-g)D_b+gD_g. \tag{2}
\]

When fast boundaries dominate the transport, a spreading profile follows Hart's formula under three conditions: a diffusion length \(\sqrt{D_bt}\) in the grains much larger than \(d\), boundaries parallel to the flux, and no segregation. A steady flux through a film does not need the first. The derivation shows where each condition enters and what happens when it fails.

Let \(z\) run along the slabs and \(x\) across them, with period \(L=d+\delta\), and let nothing depend on the third coordinate. The solute is dilute, \(D_b\), \(D_g\) and \(s\) are constants, the boundaries do not move, and there are no sources. In each region the concentration \(c\) obeys Fick's law. At an interface the normal flux is continuous, while \(c\) jumps by the factor \(s\). The jump is removed by writing

\[
c(x,z,t)=s(x)\,\mu(x,z,t),
\]

with \(s(x)=1\) in the grains and \(s(x)=s\) in the slabs. The reduced concentration \(\mu\) is continuous, and the flux is \(-sD\nabla\mu\), because \(s(x)\) is constant within each region. Conservation of atoms then gives

\[
s\,\partial_t\mu=\partial_x(sD\,\partial_x\mu)+sD\,\partial_z^2\mu. \tag{3}
\]

The coefficients do not depend on \(z\), so the solutions can be built from \(\mu=\varphi(x)e^{ikz-\lambda t}\). Insertion in (3) gives

\[
-(sD\varphi')'+sDk^2\varphi=\lambda s\varphi, \tag{4}
\]

with \(\varphi\) periodic in \(x\). This is a self-adjoint eigenvalue problem with weight \(s\). At \(k=0\) its lowest solution is \(\varphi=1\), \(\lambda=0\): a laterally uniform \(\mu\) is in equilibrium. All other modes have \(\lambda>0\) at \(k=0\) and die out as the atoms spread sideways. What survives at late times and long wavelengths is the lowest mode, and its decay rate \(\lambda(k)\) fixes the effective diffusivity.

Let \(\langle\cdot\rangle\) denote the average over one period. Averaging (4) removes the first term, since the integral of a derivative of a periodic function vanishes:

\[
k^2\langle sD\varphi\rangle=\lambda\langle s\varphi\rangle. \tag{5}
\]

For small \(k\) write

\[
\varphi=1+k^2\chi+\dots,\qquad \lambda=D_{\rm eff}k^2-Bk^4+\dots \tag{6}
\]

At order \(k^2\), equation (5) reads \(\langle sD\rangle=D_{\rm eff}\langle s\rangle\), so that

\[
D_{\rm eff}=\frac{\langle sD\rangle}{\langle s\rangle}=\frac{dD_b+s\delta D_g}{d+s\delta},
\]

which is (1). The weight \(f\) is the fraction of solute atoms found in the boundaries at lateral equilibrium, or equally the fraction of its time that one atom spends there. It coincides with the volume fraction when the two regions hold equal concentrations. For \(s\delta\ll d\) the formula becomes \(D_{\rm eff}\approx D_b+s\delta D_g/d\) when \(D_g\gg D_b\), so that in this limit the boundary acts through the single product \(s\delta D_g\).

The coefficient \(B\) measures how far the wavelength must exceed the grain size. At order \(k^2\), (4) itself gives

\[
(sD\chi')'=s(D-D_{\rm eff}). \tag{7}
\]

At order \(k^4\), (5) gives \(\langle sD\chi\rangle=D_{\rm eff}\langle s\chi\rangle-B\langle s\rangle\). Solving for \(B\), using (7), and integrating by parts over a period,

\[
B\langle s\rangle=-\langle s(D-D_{\rm eff})\chi\rangle
=-\langle(sD\chi')'\chi\rangle=\langle sD\chi'^2\rangle. \tag{8}
\]

Hence \(B\ge0\): incomplete lateral exchange slows the decay. To find \(\chi'\), measure \(x\) from the middle of a grain and \(y\) from the middle of a slab. By symmetry \(\chi'\) vanishes at both places, and one integration of (7) gives

\[
D_b\chi'=(D_b-D_{\rm eff})x,\qquad D_g\chi'=(D_g-D_{\rm eff})y
\]

in grain and slab respectively. The fluxes \(sD\chi'\) match at the interface because \(d(D_b-D_{\rm eff})+s\delta(D_g-D_{\rm eff})=0\), which is (1) again. With \(\int_{-d/2}^{d/2}x^2dx=d^3/12\), the same integral for the slab, and \(\langle s\rangle=(d+s\delta)/L\), equation (8) becomes

\[
B=\frac{1}{12(d+s\delta)}\left[\frac{(D_{\rm eff}-D_b)^2d^3}{D_b}+\frac{s(D_g-D_{\rm eff})^2\delta^3}{D_g}\right]. \tag{9}
\]

From (1), \(D_{\rm eff}-D_b=f(D_g-D_b)\) and \(D_g-D_{\rm eff}=(1-f)(D_g-D_b)\), with \((1-f)/f=d/(s\delta)\). The second term in the bracket is therefore smaller than the first by the factor

\[
\frac{s\delta^3}{D_g}\,\frac{D_b}{d^3}\,\frac{d^2}{s^2\delta^2}=\frac{\delta D_b}{s\,d\,D_g}.
\]

For thin, fast boundaries it is negligible: crossing the grain is the slow part of lateral exchange.

Formulas (1) and (9) were tested against a numerical diagonalization of (4) in a segregating case, \(\delta/d=0.1\), \(D_g/D_b=50\), \(s=3\). The eigenvalues at two small wave numbers gave \(D_{\rm eff}=12.308\,D_b\), in agreement with (1), and \(B=8.195\,D_bd^2\), against \(8.202\,D_bd^2\) from (9).

Now let a thin layer of solute start at \(z=0\), in lateral equilibrium, so that \(\mu\) is initially independent of \(x\). Let \(p(z,t)\) be the laterally averaged profile, normalized to one atom. Its variance is found directly. Integrating (3) over \(z\) shows that \(\int\mu\,dz\) obeys the lateral diffusion equation, and since it starts uniform in \(x\), it stays uniform. A fraction \(f\) of the atoms is then in the boundaries at every time. Multiplying (3) by \(z^2\), integrating over \(z\) and one period, and integrating by parts twice in \(z\), one finds

\[
\frac{d}{dt}\overline{z^2}=2\,\frac{\langle sD\rangle}{\langle s\rangle}=2D_{\rm eff},\qquad \overline{z^2}=2D_{\rm eff}t. \tag{10}
\]

This holds at all times, even when hardly any atom has left its grain. The variance therefore cannot show whether the profile is the Gaussian that a medium of diffusivity \(D_{\rm eff}\) would produce. The shape can.

The Fourier amplitude of the profile, \(C(k,t)=\int p\,e^{-ikz}dz\), is a sum over the modes of (4). The lowest has weight \(\langle s\varphi\rangle^2/(\langle s\rangle\langle s\varphi^2\rangle)\). If the free constant in \(\chi\) is chosen so that \(\langle s\chi\rangle=0\), this weight differs from one only at order \(k^4\), without a factor \(t\). At late times, then,

\[
\ln C\approx-D_{\rm eff}k^2t+Bk^4t. \tag{11}
\]

For a symmetric profile, \(C=1-k^2\overline{z^2}/2+k^4\overline{z^4}/24-\dots\), and its logarithm has the \(k^4\) term \(k^4(\overline{z^4}-3\overline{z^2}^{\,2})/24\). Comparison with (11) gives \(\overline{z^4}-3\overline{z^2}^{\,2}=24Bt\). Division by \(\overline{z^2}^{\,2}=4D_{\rm eff}^2t^2\) yields the excess kurtosis

\[
\gamma=\frac{6B}{D_{\rm eff}^2t}, \tag{12}
\]

which is zero for a Gaussian. The height at the centre follows by inverting the transform and expanding the small \(k^4\) term:

\[
p(0,t)\approx\frac1{2\pi}\int_{-\infty}^{\infty}e^{-D_{\rm eff}k^2t}(1+Bk^4t)\,dk.
\]

The exponential is a Gaussian weight in \(k\) of variance \(1/(2D_{\rm eff}t)\), for which the mean of \(k^4\) is \(3/(4D_{\rm eff}^2t^2)\). Therefore

\[
\frac{p(0,t)}{(4\pi D_{\rm eff}t)^{-1/2}}\approx1+\frac{3B}{4D_{\rm eff}^2t}. \tag{13}
\]

Both corrections are governed by one number. Keeping the first term of (9) and using \(d/(d+s\delta)=1-f\),

\[
\frac{B}{D_{\rm eff}^2t}\approx(1-f)\left(1-\frac{D_b}{D_{\rm eff}}\right)^2\frac{d^2}{12D_bt}. \tag{14}
\]

For \(f\ll1\) and \(D_{\rm eff}\gg D_b\) the prefactors tend to one, and the condition for a profile that is Gaussian outside its far tails is

\[
\sqrt{D_bt}\gg\frac{d}{\sqrt{12}}. \tag{15}
\]

The length on the left contains the grain diffusivity, not \(D_{\rm eff}\), since an atom must cross grains at the rate set by \(D_b\) in order to sample both regions. If boundary transport adds little, \(D_{\rm eff}\approx D_b\), the squared factor in (14) is small and the condition is weaker. Far from the centre, the relative correction from the \(k^4\) term grows as the fourth power of the distance, so the tails take longer to become Gaussian than the central part.

Take as an example a model barrier of flat grains with the round parameters \(d=20\) nm, \(\delta=0.5\) nm, \(D_b=10^{-15}\) cm²/s, \(D_g=10^{-11}\) cm²/s and \(s=1\). Then

\[
g=\frac{0.5}{20.5}=0.0244,
\]

\[
D_{\rm H}=(0.0098+2.439)\times10^{-13}=2.449\times10^{-13}\ {\rm cm^2/s},
\]

or \(2.449\times10^{-17}\) m²/s. The boundaries fill 2.4% of the volume and carry 99.6% of the flux; \(D_{\rm H}\) is 245 times \(D_b\). Equation (9) gives \(B=1.934\times10^{-23}\) cm⁴/s.

After \(t=36000\) s the grain diffusion length is \(\sqrt{D_bt}=60\) nm, three grain widths, and \(\sqrt{D_{\rm H}t}=939\) nm. The excess kurtosis is

\[
\gamma=\frac{6\times1.934\times10^{-23}}{(2.449\times10^{-13})^2\times36000}=0.054.
\]

By (13) the central height should exceed that of Hart's Gaussian by \(\gamma/8=0.67\%\). The height computed from all modes of the discretized problem exceeds it by 0.69%. At \(t=4000\) s, when \(\sqrt{D_bt}=d\), the computed excess is 7.7% and the late-time formula gives 6.0%.

At \(t=360\) s the situation is different. The length \(\sqrt{D_{\rm H}t}=94\) nm is still nearly five grain widths, but \(\sqrt{D_bt}\) is only 6 nm, and the central height is 5.9 times Hart's value. The late-time formula, which gives 1.7, no longer applies. Most of this height comes from atoms that have not yet touched a boundary. Their number follows from diffusion in a grain with absorbing walls at \(x=\pm d/2\). For a uniform start with unit total, the slowest mode is

\[
\frac{4}{\pi d}\cos\frac{\pi x}{d}\;e^{-\pi^2D_bt/d^2},
\]

where \(4/(\pi d)\) is the projection of the initial density \(1/d\) on the cosine. Its integral over the grain is \((8/\pi^2)e^{-\pi^2D_bt/d^2}\), and the faster modes only add to the surviving fraction. With \(D_bt/d^2=0.09\) this is \(0.811\times0.411=0.333\). These atoms have spread along \(z\) with diffusivity \(D_b\), so their Gaussian is higher than Hart's by \(\sqrt{D_{\rm H}/D_b}=\sqrt{244.9}=15.6\) per atom. Counting the share \(1-g=0.976\) that started in grains, they alone contribute at least

\[
0.976\times0.333\times15.6\approx5.1
\]

to the ratio of 5.9. The profile is a narrow spike of trapped atoms on a broad foot of atoms that have used the boundaries. Its variance is nevertheless \(2D_{\rm H}t\), as (10) requires. The numerical value, obtained from the amplitude at a small finite \(k\), is 0.9993 times this; the finite \(k\) leaves a small negative fourth-moment term.

A diffusion barrier is a film of finite thickness \(h\), and here the steady state and the approach to it must be distinguished. Let \(\mu\) be held at \(\mu_0\) on the face \(z=0\) and at \(\mu_1\) on the face \(z=h\). The function \(\mu=\mu_0+(\mu_1-\mu_0)z/h\) satisfies (3) and both face conditions, with no lateral gradient. The averaged flux is

\[
\langle J_z\rangle=\langle sD\rangle\frac{\mu_0-\mu_1}{h}
=D_{\rm eff}\,\frac{\langle s\rangle(\mu_0-\mu_1)}{h}. \tag{16}
\]

Since \(\langle s\rangle\mu\) is the mean concentration, the steady flux obeys (1) for any ratio of grain size to thickness. Condition (15) is not needed, because no atom has to change region for this flux to be maintained.

The final approach to the steady state does need exchange. The deviation from the steady state vanishes on both faces, so it is a sum of terms \(\varphi(x)\sin(n\pi z/h)e^{-\lambda t}\) obeying (4) with \(k=n\pi/h\). The slowest has \(k=\pi/h\), and by (6) its rate relative to Hart's rate is

\[
\frac{\lambda}{D_{\rm eff}k^2}\approx1-\frac{Bk^2}{D_{\rm eff}},\qquad
\frac{Bk^2}{D_{\rm eff}}\approx\frac{D_{\rm eff}}{D_b}\,\frac{\pi^2d^2}{12h^2}, \tag{17}
\]

the last form being for \(f\ll1\) and \(D_{\rm eff}\gg D_b\). For Hart's rate to hold in that case, the film must be thicker than \(\pi d\sqrt{D_{\rm eff}/(12D_b)}\) by a good margin. In the example this length is about 280 nm, or 14 grain widths.

For \(h=1000\) nm the correction is \(Bk^2/D_{\rm H}=0.078\), so (17) predicts a ratio of 0.922; direct diagonalization gives 0.927. Hart's rate, \(2.42\times10^{-4}\) s⁻¹, is then a fair estimate. For \(h=100\) nm the correction is 7.8 and the expansion is useless; the computed rate is 0.098 of Hart's. An upper bound shows why. The lowest eigenvalue of (4) is the minimum of

\[
\frac{\langle sD(\varphi'^2+k^2\varphi^2)\rangle}{\langle s\varphi^2\rangle}
\]

over continuous periodic \(\varphi\). The trial function \(\cos(\pi x/d)\) in the grains and zero in the slabs gives

\[
\lambda\le D_b\left(\frac{\pi^2}{d^2}+k^2\right). \tag{18}
\]

The grains cannot be emptied faster than the solute reaches their edges or faces, however fast the boundaries are. For \(h=100\) nm the bound is \(2.57\times10^{-3}\) s⁻¹, which is 0.106 of Hart's rate of \(2.42\times10^{-2}\) s⁻¹. The computed value lies just below it.

A slow final rate does not mean late breakthrough. Let the film start empty, with \(\mu_1=0\). Averaging (3) over \(x\), multiplying by \(z\) and integrating over the film shows that the amount that has left through \(z=h\) is \(\langle sD\rangle\mu_0t/h-h^{-1}\int_0^hz\langle s\mu\rangle\,dz\). At late times the integral tends to \(\langle s\rangle\mu_0h^2/6\), so the time lag of permeation is \(h^2/(6D_{\rm eff})\) for any grain size, just as the variance (10) is exact. What changes in a thin film is the shape of the rise. For \(h=100\) nm the time lag is 68 s. At one fifth of it the outflux, carried by the boundaries, has already reached 0.67 of its steady value, against 0.003 for a uniform medium of diffusivity \(D_{\rm H}\). At three time lags it is 0.92 against 0.99, because the grains are still filling.

Segregation changes the weight, not the argument. With \(s=10\) and all else unchanged, \(f=5/25=0.20\) and \(D_{\rm eff}=2.00\times10^{-12}\) cm²/s, about eight times the value obtained from the volume fraction.

There remains the direction of the boundaries. Let \(s=1\) and let \(D({\bf r})\) be any periodic arrangement of grains and boundaries. For a unit mean gradient along \(z\), the steady field is \(u=z+\chi\), with \(\chi\) now periodic in all directions and \(\nabla\cdot(D\nabla u)=0\). The mean flux defines \(D^*=\langle D\,\partial_zu\rangle\), apart from the sign in Fick's law. The same coefficient governs long-wavelength decay: for a mode \(e^{ikz}(1+ik\chi+\dots)\) with \(\lambda\) of order \(k^2\), the diffusion equation at order \(k\) is the steady equation for \(\chi\), and its average at order \(k^2\) gives \(\lambda=D^*k^2\).

Integration by parts gives \(\langle D\nabla u\cdot\nabla\eta\rangle=0\) for every periodic \(\eta\). With \(\eta=\chi\) this yields \(D^*=\langle D|\nabla u|^2\rangle\), and for any other trial field \(u+\eta\),

\[
\langle D|\nabla u+\nabla\eta|^2\rangle=D^*+\langle D|\nabla\eta|^2\rangle\ge D^*. \tag{19}
\]

The trial field \(z\) gives \(D^*\le\langle D\rangle=D_{\rm H}\). Hart's value is thus an upper bound for any arrangement, and it is attained when \(D\) does not vary along \(z\), since \(u=z\) then solves the steady equation.

Cubic grains of edge \(d\), with slabs of width \(\delta\) on all sides, show the size of the loss. Let \(a=(d/L)^2\) be the part of the cross-section covered by grains. In (19) take a trial field that depends on \(z\) alone. A slice through the grains has mean diffusivity \(P=(1-a)D_g+aD_b\), and a slice within a crossing boundary has \(D_g\). Choosing the slopes inversely proportional to these values gives the series result

\[
D^*\le\frac{L}{\delta/D_g+d/P}. \tag{20}
\]

For a lower bound, let \({\bf J}\) be any periodic divergence-free field with \(\langle J_z\rangle=1\). Then \(\langle{\bf J}\cdot\nabla u\rangle=1\), and the Cauchy–Schwarz inequality gives \(1\le\langle J^2/D\rangle D^*\). Take \({\bf J}\) along \(z\), constant in each column and proportional to the column's series diffusivity. The result is

\[
D^*\ge(1-a)D_g+\frac{aL}{d/D_b+\delta/D_g}. \tag{21}
\]

For \(\delta\ll d\), \(1-a\approx2\delta/d\) while \(g\approx3\delta/d\). If also \(\delta D_g\gg dD_b\), both bounds tend to \((2\delta/d)D_g\), which is \(\tfrac23gD_g\). The third of the boundaries that lies across the flux fills volume without providing a continuous path.

With the parameters of the example, cubic grains have \(g=0.0714\) and \(D_{\rm H}=715\,D_b\). The bounds are \(483\,D_b\) and \(494\,D_b\), and a three-dimensional steady solution gives \(D^*=486\,D_b\). The boundary contribution is \((486-1)/(715-1)=0.68\) of Hart's, close to the thin-boundary value of two thirds. For square columns along the flux the same solver returns Hart's value, \(483\,D_b\) at \(g=0.0482\). The numerical output lists these values together with those for the flat grains.

## Table of computed values

```
Segregation test: d=1, delta=0.1, D_b=1, D_g=50, s=3
  D_eff eigenvalue, formula [D_b]: 12.3077, 12.3077
  B eigenvalue, formula [D_b d^2]: 8.1948, 8.2019
Grain width d = 20.0 nm
Boundary width delta = 0.5 nm
D_b = 1.00e-15 cm^2/s
D_g = 1.00e-11 cm^2/s
Boundary volume fraction g = 0.02439
Grain part (1-g)D_b = 9.7561e-16 cm^2/s
Boundary part g D_g = 2.4390e-13 cm^2/s
Hart D_eff = 2.4488e-13 cm^2/s = 2.4488e-17 m^2/s
D_eff/D_b = 244.88
Quartic coefficient B = 1.9342e-23 cm^4/s
Thin initial layer, central height over Hart Gaussian:
 sqrt(D_b t)/d = 0.3, t = 360 s
  sqrt(D_b t) = 6.0 nm, sqrt(D_eff t) = 93.9 nm
  computed height ratio = 5.93680
  late-time formula for ratio = 1.67199
 sqrt(D_b t)/d = 1.0, t = 4000 s
  sqrt(D_b t) = 20.0 nm, sqrt(D_eff t) = 313.0 nm
  computed height ratio = 1.07723
  late-time formula for ratio = 1.06048
 sqrt(D_b t)/d = 3.0, t = 36000 s
  sqrt(D_b t) = 60.0 nm, sqrt(D_eff t) = 938.9 nm
  computed height ratio = 1.00686
  late-time formula for ratio = 1.00672
Late excess kurtosis at last time = 0.05376
Variance/(2 D_eff t) at first time = 0.9993
Film h = 100 nm: B k^2/D_eff = 7.7956
  slowest rate / Hart rate = 0.0984
  Hart rate = 2.4168e-02 1/s
Film h = 1000 nm: B k^2/D_eff = 0.0780
  slowest rate / Hart rate = 0.9266
  Hart rate = 2.4168e-04 1/s
With s = 10: f = 0.2000, D_eff = 2.0008e-12 cm^2/s
Square columns: g = 0.04819
  D_eff/D_b steady, Hart = 482.81, 482.81
Cubic grains: g = 0.07140
  D_eff/D_b steady, Hart = 485.51, 714.93
  lower, upper bound on D_eff/D_b = 482.83, 494.28
  (D_eff-D_b)/(D_Hart-D_b) = 0.6786
```
